# Grain-boundary grooving by surface diffusion: the quarter-power law: test program

```python
# Result under test: a grain-boundary groove formed by surface diffusion has
# y(x,t) = m*ell*Z(x/ell), ell = (B*t)**(1/4), and root depth
# (2/pi)*Gamma(3/4)*m*ell for small root slope m. At finite slope the
# one-quarter power remains, with a changed prefactor.
# B = Ds*gamma_s*Omega**2*nu/(k*T): Ds surface diffusivity, gamma_s surface
# energy, Omega atomic volume, nu surface atoms per area, T temperature.
# y is height, x distance from the boundary, t time.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp, solve_bvp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma as Gamma

nodes, weights = np.polynomial.legendre.leggauss(240)
q = 1.5 * (nodes + 1)
wq = 1.5 * weights * np.exp(-q**4)


def profile(u):
    """Z and its first three derivatives from convergent Fourier integrals."""
    phase = np.multiply.outer(u, q)
    s, c = np.sin(phase), np.cos(phase)
    z1 = 1 - 2 / np.pi * np.sum(wq * s / q, axis=-1)
    z2 = -2 / np.pi * np.sum(wq * c, axis=-1)
    z3 = 2 / np.pi * np.sum(wq * q * s, axis=-1)
    z4 = 2 / np.pi * np.sum(wq * q**2 * c, axis=-1)
    return u * z1 - 4 * z4, z1, z2, z3


def evolve(slope, times, half_length=30.0, cells=300, start=None, inflow=0.0):
    """Full nonlinear surface diffusion with B=1, by finite volumes."""
    dx = half_length / cells
    x = (np.arange(cells) + 0.5) * dx
    initial = np.zeros(cells) if start is None else start(x)

    def rate(_, y):
        p = np.concatenate(([slope], np.diff(y) / dx, [0.0]))
        stretch = np.sqrt(1 + p**2)
        curvature = np.diff(p / stretch) / dx
        inner = np.diff(curvature) / dx / stretch[1:-1]
        flux = np.concatenate(([inflow], inner, [0.0]))
        return -np.diff(flux) / dx

    sol = solve_ivp(rate, (0, times[-1]), initial, method="LSODA",
                    t_eval=times, rtol=1e-7, atol=1e-10, lband=2, uband=2)
    assert sol.success
    # quadratic extrapolation to x=0 using the imposed slope
    root = (9 * sol.y[0] - sol.y[1] - 3 * slope * dx) / 8
    return x, sol.y, root


def nonlinear_root(slope):
    """Root depth/(slope*ell) from the nonlinear similarity equation."""
    u = np.linspace(0, 20, 401)

    def equations(v, f):
        height, p, curvature, flux = f
        return np.array([p, curvature * (1 + p**2)**1.5,
                         flux * np.sqrt(1 + p**2), (v * p - height) / 4])

    def ends(a, b):
        return np.array([a[1] - slope, a[3], b[0], b[1]])

    sol = solve_bvp(equations, ends, u, slope * np.array(profile(u)),
                    tol=1e-6, max_nodes=20000)
    assert sol.success
    return -sol.y[0, 0] / slope


def array_root(ell, spacing):
    """Root depth divided by slope for a periodic row of grooves."""
    k = 2 * np.pi * np.arange(1, 3001) / spacing
    return spacing / 6 - 4 / spacing * np.sum(np.exp(-(k * ell)**4) / k**2)


# Chemical potential: vary the surface energy, including orientation.
p, angle, eps = sp.symbols("p angle eps", real=True)
energy = 1 + eps * sp.cos(4 * angle)
line_energy = energy.subs(angle, sp.atan(p)) * sp.sqrt(1 + p**2)
varied = sp.diff(line_energy, p, 2)
stiffness = (energy + sp.diff(energy, angle, 2)).subs(angle, sp.atan(p))
for e_value in (0.0, 0.05):
    gap = varied - stiffness / (1 + p**2)**sp.Rational(3, 2)
    assert abs(float(gap.subs({p: 0.3, eps: e_value}).evalf())) < 1e-12


def minimum_slope(gb_energy, surface_energy, anisotropy):
    def total(h):
        g = surface_energy * (1 + anisotropy * np.cos(4 * np.arctan(h)))
        return 2 * g * np.sqrt(1 + h * h) - gb_energy * h
    return minimize_scalar(total, bounds=(0, 1), method="bounded",
                           options={"xatol": 1e-10}).x


# Similarity profile: compare integrals with the differential equation's series.
c_root = 2 / np.pi * Gamma(0.75)
c_curv = 2 / np.pi * Gamma(1.25)
mp.mp.dps = 40
for u_value in (0.5, 2.0, 5.0):
    a = [-2 / mp.pi * mp.gamma(mp.mpf(3) / 4), mp.mpf(1),
         -mp.gamma(mp.mpf(5) / 4) / mp.pi, mp.mpf(0)]
    for n in range(120):
        a.append(a[n] * (n - 1) / (4 * (n + 1) * (n + 2) * (n + 3) * (n + 4)))
    series = sum(a[n] * mp.mpf(u_value)**n for n in range(len(a)))
    assert abs(float(series) - profile(u_value)[0]) < 1e-10
volume = np.sum(15 * weights * profile(15 * (nodes + 1))[0])
assert abs(volume) < 1e-6

# Time evolution from a flat surface: no similarity is assumed.
times = np.array([16.0, 81.0])
ells = times**0.25
small = 0.01
x, heights, roots = evolve(small, times)
exponent = np.log(roots[1] / roots[0]) / np.log(times[1] / times[0])
assert abs(exponent - 0.25) < 0.003
assert np.allclose(-roots / (small * ells), c_root, rtol=0.004)
for j, ell in enumerate(ells):
    near = x < 5 * ell
    difference = heights[near, j] / (small * ell) - profile(x[near] / ell)[0]
    assert np.max(np.abs(difference)) < 0.004

_, _, steep_roots = evolve(1.0, times)
steep_exponent = np.log(steep_roots[1] / steep_roots[0]) / np.log(81 / 16)
steep_factor = nonlinear_root(1.0)
assert abs(steep_exponent - 0.25) < 0.003
assert np.allclose(-steep_roots / ells, steep_factor, rtol=0.006)
assert abs(steep_factor / c_root - 1) > 0.01

# Initial roughness, neighbouring grooves and exchange with the boundary.
bump = lambda z: 0.01 * np.exp(-(z - 3)**2)
_, _, rough_roots = evolve(small, times, start=bump)
shift = np.abs(rough_roots - roots)
area = 2 * np.sum(bump(x)) * (x[1] - x[0])
assert np.all(shift <= area * Gamma(1.25) / (np.pi * ells))
assert shift[1] / abs(roots[1]) < shift[0] / abs(roots[0])

row_times = np.array([0.5, 2.0, 20.0])
_, _, row_roots = evolve(small, row_times, half_length=3.0, cells=60)
expected = np.array([array_root(t**0.25, 6.0) for t in row_times])
assert np.allclose(-row_roots / small, expected, rtol=0.01)
assert abs(-row_roots[-1] / small - 1.0) < 0.01

inflow = 0.001
_, _, fed_roots = evolve(0.0, times, inflow=inflow)
fed_formula = 4 / 3 * (2 * inflow * times) * Gamma(1.25) / (np.pi * ells)
assert np.allclose(fed_roots, fed_formula, rtol=0.01)

# Rough parameters for a bare copper interconnect film, in SI units.
T, anneal = 673.0, 600.0
D0, activation = 1e-7, 0.80
surface_energy, gb_energy = 1.7, 0.6
lattice = 0.36e-9
spacing, thickness = 1000.0, 500.0       # nm
Omega = lattice**3 / 4
nu = Omega**(-2 / 3)
kT = const.k * T


def diffusivity(temp):
    return D0 * np.exp(-activation * const.e / (const.k * temp))


def mullins_B(temp):
    return (diffusivity(temp) * surface_energy * Omega**2 * nu
            / (const.k * temp))


B = mullins_B(T)
sine = gb_energy / (2 * surface_energy)
slope = np.tan(np.arcsin(sine))
assert abs(minimum_slope(gb_energy, surface_energy, 0) - slope) < 1e-6
anisotropy = 0.01
test_slope = minimum_slope(0.01, 1.0, anisotropy)
assert abs(test_slope / (0.01 / (2 * (1 - 15 * anisotropy))) - 1) < 0.001

ell = (B * anneal)**0.25 * 1e9
peak_u = brentq(lambda v: profile(v)[1], 1.5, 3.0)
peak_z = profile(peak_u)[0]
depth = c_root * slope * ell
finite_factor = nonlinear_root(slope)
potential = surface_energy * Omega * c_curv * slope / (ell * 1e-9)
neighbour = array_root(ell, spacing) / (c_root * ell) - 1
meeting_time = (spacing * 1e-9 / (6 * c_root))**4 / B
anisotropic_factor = (1 - 15 * anisotropy)**(-0.75)
energy_factor = np.exp(0.1 * const.e / (4 * kT))
rough_area = 100.0                     # nm^2, total on both sides
rough_shift = rough_area * Gamma(1.25) / (np.pi * ell)
stress, modulus = 50e6, 200e9
exchange = stress / modulus * spacing * thickness
stress_shift = 4 / 3 * exchange * Gamma(1.25) / (np.pi * ell)
lattice_D = 2e-5 * np.exp(-2.04 * const.e / kT)
lattice_ratio = lattice_D * ell * 1e-9 / (diffusivity(T) * nu * Omega)
vapour_torr = 1e-16
mass = 63.5 * const.atomic_mass
evaporated = (vapour_torr * const.torr / np.sqrt(2 * np.pi * mass * kT)
              * Omega * anneal * 1e9)
use_T, use_time = 378.0, 10 * const.year
use_ell = (mullins_B(use_T) * use_time)**0.25 * 1e9
use_depth = slope * array_root(use_ell, spacing)

print(f"Root coefficient -Z(0): {c_root:.5f} (dimensionless)")
print(f"Root curvature Z''(0+): {-c_curv:.5f} (dimensionless)")
print(f"Ridge position u: {peak_u:.4f} (dimensionless)")
print(f"Ridge height Z: {peak_z:.4f} (dimensionless)")
print(f"Root-to-ridge coefficient: {c_root + peak_z:.4f} (dimensionless)")
print(f"Ridge-to-ridge coefficient: {2 * peak_u:.4f} (dimensionless)")
print(f"Solver exponent, slope 0.01: {exponent:.5f} (dimensionless)")
print(f"Solver exponent, slope 1: {steep_exponent:.5f} (dimensionless)")
print(f"Root coefficient, slope 1: {steep_factor:.5f} (dimensionless)")
print(f"Anneal temperature: {T:.0f} K")
print(f"Anneal time: {anneal:.0f} s")
print(f"Diffusion prefactor: {D0 * 1e4:.1e} cm2/s")
print(f"Surface activation energy: {activation:.2f} eV")
print(f"Surface diffusivity: {diffusivity(T) * 1e4:.3e} cm2/s")
print(f"Surface energy: {surface_energy:.1f} J/m2")
print(f"Boundary energy: {gb_energy:.1f} J/m2")
print(f"Lattice parameter: {lattice * 1e9:.2f} nm")
print(f"Atomic volume: {Omega * 1e27:.5f} nm3")
print(f"Surface atom density: {nu * 1e-18:.3f} nm^-2")
print(f"Mullins coefficient B: {B * 1e36:.3e} nm4/s")
print(f"Root angle: {np.degrees(np.arcsin(sine)):.2f} degrees")
print(f"Root slope m: {slope:.4f} (dimensionless)")
print(f"Groove length ell: {ell:.2f} nm")
print(f"Root depth below original surface: {depth:.2f} nm")
print(f"Ridge height above original surface: {slope * ell * peak_z:.2f} nm")
print(f"Root-to-ridge depth: {slope * ell * (c_root + peak_z):.2f} nm")
print(f"Ridge-to-ridge width: {2 * peak_u * ell:.1f} nm")
for seconds in (60.0, 3600.0):
    d = c_root * slope * (B * seconds)**0.25 * 1e9
    print(f"Root depth at {seconds:.0f} s: {d:.2f} nm")
print(f"Finite-slope depth change: {100 * (finite_factor / c_root - 1):.2f} %")
print(f"Grain spacing: {spacing:.0f} nm")
print(f"Neighbour-groove depth change: {100 * neighbour:.4f} %")
print(f"Saturated root depth: {slope * spacing / 6:.2f} nm")
print(f"Growth/saturation crossing time: {meeting_time / 3600:.2f} h")
print(f"Anisotropy amplitude: {100 * anisotropy:.1f} %")
print(f"Anisotropic depth factor, small slope: {anisotropic_factor:.3f} (dimensionless)")
print(f"Depth factor for 0.1 eV lower barrier: {energy_factor:.3f}")
print(f"Initial roughness area: {rough_area:.0f} nm2")
print(f"Roughness root-shift bound: {rough_shift:.2f} nm")
print(f"Film thickness: {thickness:.0f} nm")
print(f"Film stress: {stress / 1e6:.0f} MPa")
print(f"Biaxial modulus: {modulus / 1e9:.0f} GPa")
print(f"Stress-exchanged area for equibiaxial strain: {exchange:.1f} nm2")
print(f"Stress-exchange root shift at steady rate: {stress_shift:.2f} nm")
print(f"Lattice diffusivity: {lattice_D * 1e4:.2e} cm2/s")
print(f"Lattice/surface transport ratio: {lattice_ratio:.2e}")
print(f"Vapour pressure: {vapour_torr:.1e} Torr")
print(f"Evaporated thickness: {evaporated:.2e} nm")
print(f"Root potential/kT: {potential / kT:.5f} (dimensionless)")
print(f"Boundary-speed scale ell/(4t): {ell / (4 * anneal):.4f} nm/s")
print(f"Temperature of use: {use_T:.0f} K")
print(f"Time of use: {use_time / const.year:.0f} years")
print(f"Bare-surface root depth in use: {use_depth:.2f} nm")
print("every check passed")
```

Running it gives:

```
Root coefficient -Z(0): 0.78012 (dimensionless)
Root curvature Z''(0+): -0.57703 (dimensionless)
Ridge position u: 2.2999 (dimensionless)
Ridge height Z: 0.1940 (dimensionless)
Root-to-ridge coefficient: 0.9741 (dimensionless)
Ridge-to-ridge coefficient: 4.5998 (dimensionless)
Solver exponent, slope 0.01: 0.25000 (dimensionless)
Solver exponent, slope 1: 0.25002 (dimensionless)
Root coefficient, slope 1: 0.63061 (dimensionless)
Anneal temperature: 673 K
Anneal time: 600 s
Diffusion prefactor: 1.0e-03 cm2/s
Surface activation energy: 0.80 eV
Surface diffusivity: 1.021e-09 cm2/s
Surface energy: 1.7 J/m2
Boundary energy: 0.6 J/m2
Lattice parameter: 0.36 nm
Atomic volume: 0.01166 nm3
Surface atom density: 19.443 nm^-2
Mullins coefficient B: 4.943e+04 nm4/s
Root angle: 10.16 degrees
Root slope m: 0.1793 (dimensionless)
Groove length ell: 73.80 nm
Root depth below original surface: 10.32 nm
Ridge height above original surface: 2.57 nm
Root-to-ridge depth: 12.89 nm
Ridge-to-ridge width: 339.5 nm
Root depth at 60 s: 5.80 nm
Root depth at 3600 s: 16.15 nm
Finite-slope depth change: -0.92 %
Grain spacing: 1000 nm
Neighbour-groove depth change: -0.0088 %
Saturated root depth: 29.88 nm
Growth/saturation crossing time: 11.71 h
Anisotropy amplitude: 1.0 %
Anisotropic depth factor, small slope: 1.130 (dimensionless)
Depth factor for 0.1 eV lower barrier: 1.539
Initial roughness area: 100 nm2
Roughness root-shift bound: 0.39 nm
Film thickness: 500 nm
Film stress: 50 MPa
Biaxial modulus: 200 GPa
Stress-exchanged area for equibiaxial strain: 125.0 nm2
Stress-exchange root shift at steady rate: 0.65 nm
Lattice diffusivity: 1.06e-16 cm2/s
Lattice/surface transport ratio: 3.37e-05
Vapour pressure: 1.0e-16 Torr
Evaporated thickness: 1.19e-09 nm
Root potential/kT: 0.00299 (dimensionless)
Boundary-speed scale ell/(4t): 0.0307 nm/s
Temperature of use: 378 K
Time of use: 10 years
Bare-surface root depth in use: 22.59 nm
every check passed
```
